# Gate-Controlled Tunnelling Width of a Monolayer Contact Barrier: a program that tests the result

```python
"""
Result under test: width and tunnelling transmission of a gated Schottky barrier
in a monolayer channel (top contact at x < 0, oxide and gate below, air above).
  lam = sqrt(P t / eps_ox), P = eps_s t_s     electrostatic scale length
Slice model (vertical oxide field only):
  w = lam ln{[y + sqrt(y^2 - 1 + b^2)]/(1 + b)},  y = 1 + phi/U
With fringing fields, w is the positive root of
  eps_ox (U + phi/2)/(2 t phi) w^2 - c w - P = 0,
  c = (eps_ox + 2/3 + 4/3 ln 2)/pi - eps_ox U b lam/(t phi),
and for b -> 0 the transmission is ln T = -sqrt(2 m phi) w / hbar.
phi: barrier height, U: gate overdrive energy, t: oxide thickness,
b = 1/sqrt(1 + r), r: quantum capacitance / oxide capacitance.
Energies in eV, lengths in nm; band edge E is measured from the Fermi level.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.linalg import solve_banded, eigh
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import struve, y0
from scipy import constants as const

# Rough typical values for monolayer MoS2 on SiO2
EPS_S, T_S, EPS_OX, MASS, DEGEN = 15.0, 0.65, 3.9, 0.5, 4
PHI, U0, THICK, THIN, TEMP = 0.3, 1.0, 10.0, 4.0, 300.0
q, hbar = const.e, const.hbar
EPS0 = const.epsilon_0 / q * 1e-9             # elementary charges per V nm
DOS = DEGEN * MASS * const.m_e / (2*np.pi*hbar**2) * q * 1e-18  # 1/(eV nm^2)
KAPPA = np.sqrt(2*MASS*const.m_e*q) / hbar * 1e-9   # 1/(nm sqrt(eV))
KT = const.k * TEMP / q
SHEET = EPS_S * T_S
AIR = 2/3 + 4/3*np.log(2)


def scale_length(t, sheet=SHEET):
    return np.sqrt(sheet * t / EPS_OX)


def cap_ratio(t):
    return DOS * t / (EPS_OX * EPS0)


def width(t, U, r, sheet=SHEET):
    b, y = 1/np.sqrt(1+r), 1+PHI/U
    return scale_length(t, sheet)*np.log((y+np.sqrt(y*y-1+b*b))/(1+b))


def fringe_width(t, U, b=0.0, phi=PHI):
    a = EPS_OX*(U+phi/2)/(2*t*phi)
    c = (EPS_OX+AIR)/np.pi - EPS_OX*U*b*scale_length(t)/(t*phi)
    return (c+np.sqrt(c*c+4*a*SHEET))/(2*a)


def fringe_log_trans(t, U, phi=PHI):
    return -KAPPA*np.sqrt(phi)*fringe_width(t, U, 0.0, phi)


def slice_field(t, U, r):
    return np.sqrt((PHI+U)**2 - U**2*r/(1+r)) / scale_length(t)


def band_edge(x, t, U, r):
    b = 1/np.sqrt(1+r)
    s = (width(t, U, r)-x)/scale_length(t)
    p, m = np.maximum(s, 0), np.minimum(s, 0)
    return np.where(s > 0, U*(np.cosh(p)-1+b*np.sinh(p)),
                    -U*b*b*(1-np.exp(m/b)))


def slice_log_trans(t, U):
    # sqrt(m)/hbar equals KAPPA/sqrt(2)
    return (-8*scale_length(t)*KAPPA/np.sqrt(2)*np.sqrt(U)
            * (np.sqrt(1+PHI/(2*U))-1))


def solve_slice(t, U, r):
    """Newton solution of the zero-temperature slice equation on a grid."""
    lam = scale_length(t)
    x = lam/500*np.arange(5001)
    E = PHI*np.exp(-x/lam)
    a = 500.0**2
    for _ in range(100):
        right = np.append(E[2:], E[-1])
        F = (a*(E[:-1]-2*E[1:]+right) - E[1:] - U
             + r*np.maximum(-E[1:], 0))
        diag = -2*a - 1 - r*(E[1:] < 0)
        diag[-1] += a
        side = np.full(diag.size, a)
        step = solve_banded((1, 1), np.vstack([side, diag, side]), -F)
        E[1:] += step
        if np.max(abs(step)) < 1e-9:
            return x, E
    raise RuntimeError("Newton iteration did not converge")


def crossing(x, E):
    i = int(np.argmax(E < 0))
    return x[i-1] + (x[i]-x[i-1])*E[i-1]/(E[i-1]-E[i])


def start_slope(x, E):
    return (3*E[0]-4*E[1]+E[2])/(2*(x[1]-x[0]))


# Slice width and contact field against the grid, weak to strong screening
for t in (THICK, THIN):
    for r in (0.0, 3.0, cap_ratio(t)):
        x, E = solve_slice(t, U0, r)
        assert abs(crossing(x, E)/width(t, U0, r)-1) < 0.01
        assert abs(start_slope(x, E)/slice_field(t, U0, r)-1) < 0.005

# Slice WKB formula against direct quadrature
for t, U in ((THICK, U0), (THIN, U0), (THIN, 0.2)):
    lam = scale_length(t)
    num = quad(lambda s: np.sqrt(U*(np.cosh(s/lam)-1)), 0,
               lam*np.arccosh(1+PHI/U))[0]
    assert abs(-2*KAPPA*num/slice_log_trans(t, U)-1) < 1e-6

# Fringing coefficients: principal-value moments of a parabolic barrier
N = 1000
u = ((np.arange(N)+0.5)/N)[:, None]
v = np.arange(N+1)/N
weight = 2*(1-v)/N**2
weight[0] /= 2
oxide_moment = np.sum(weight*u/(u-v))
air_moment = oxide_moment + np.sum(weight*u/(u+v))
assert abs(oxide_moment-1) < 5e-3 and abs(air_moment-AIR) < 5e-3


def wave_transmission(t, U, r):
    """Schroedinger transmission at the Fermi level; metal band 1 eV deep."""
    b = 1/np.sqrt(1+r)
    end = width(t, U, r)+12*b*scale_length(t)
    k_ch, k_metal = KAPPA*np.sqrt(U)*b, KAPPA
    rhs = lambda x, f: [f[1], KAPPA**2*float(band_edge(x, t, U, r))*f[0]]
    sol = solve_ivp(rhs, (end, 0), [1+0j, 1j*k_ch], rtol=1e-7, atol=1e-9)
    psi, dpsi = sol.y[:, -1]
    return k_ch/(k_metal*abs((psi+dpsi/(1j*k_metal))/2)**2)


wave = {t: wave_transmission(t, U0, cap_ratio(t)) for t in (THICK, THIN)}
assert wave[THIN] > 3*wave[THICK]


def poisson_2d(t, U, sheet=SHEET, kT=0.0, h=0.25):
    """Band edge along the sheet from the full two-dimensional problem."""
    x = np.arange(-48, 81)*h
    nt = int(round(t/h))
    nz = nt+49
    ch = np.where(np.arange(nz) < nt, EPS_OX, 1.0)
    ch[nt] = (EPS_OX+1)/2 + sheet/h
    cv = np.where(np.arange(nz-1) < nt, EPS_OX, 1.0)
    diff = lambda n: sp.diags([-np.ones(n-1), np.ones(n-1)], [0, 1],
                              shape=(n-1, n))
    dx, dz = diff(x.size), diff(nz)
    L = (sp.kron(dx.T@dx, sp.diags(ch))
         + sp.kron(sp.identity(x.size), dz.T@sp.diags(cv)@dz)).tocsr()
    E = np.zeros((x.size, nz))
    fixed = np.zeros(E.shape, bool)
    fixed[:, 0] = True
    E[:, 0] = -U
    metal = x <= 1e-9
    fixed[metal, nt:] = True
    E[metal, nt:] = PHI
    free = ~fixed.ravel()
    A = L[free][:, free]
    rhs = -(L[free][:, ~free]@E.ravel()[~free])
    old = np.full(x.size, -1.0 if kT == 0 else 0.0)
    strength = h*DOS/EPS0*(~metal)
    for _ in range(80):
        if kT == 0:
            occ, charge = (old < 0).astype(float), np.maximum(-old, 0)
        else:
            occ = 0.5*(1-np.tanh(old/(2*kT)))
            charge = kT*np.logaddexp(0, -old/kT)
        load, source = np.zeros(E.shape), np.zeros(E.shape)
        load[:, nt] = strength*occ
        source[:, nt] = strength*(charge+occ*old)
        flat = E.ravel().copy()
        flat[free] = spsolve((A+sp.diags(load.ravel()[free])).tocsc(),
                             rhs+source.ravel()[free])
        E = flat.reshape(E.shape)
        new = E[:, nt].copy()
        change = np.max(abs(new-old)[~metal])
        old = new
        if change < 1e-8:
            keep = x >= -1e-9
            return x[keep], new[keep]
    raise RuntimeError("two-dimensional iteration did not converge")


def action(x, E, energy=0.0):
    return -2*KAPPA*trapezoid(np.sqrt(np.maximum(E-energy, 0)), x)


prof = {t: poisson_2d(t, U0) for t in (THICK, THIN)}
w2 = {t: crossing(*prof[t]) for t in prof}
lnT2 = {t: action(*prof[t]) for t in prof}
wf = {t: fringe_width(t, U0, 1/np.sqrt(1+cap_ratio(t))) for t in prof}
for t in prof:   # 20 %: the correction assumes a parabolic profile
    assert abs(wf[t]/w2[t]-1) < 0.20
    assert abs(fringe_log_trans(t, U0)/lnT2[t]-1) < 0.20
assert lnT2[THIN]-lnT2[THICK] > np.log(3)

# A more polarizable sheet must bring back the slice model
STIFF = 8
w_stiff = crossing(*poisson_2d(THIN, U0, STIFF*SHEET))
stiff_ratio = w_stiff/width(THIN, U0, cap_ratio(THIN), STIFF*SHEET)
thin_ratio = w2[THIN]/width(THIN, U0, cap_ratio(THIN))
assert abs(stiff_ratio-1) < 0.15 and abs(stiff_ratio-1) < abs(thin_ratio-1)

# Fixed carrier density: overdrive scales with oxide thickness
U_n = U0*THIN/THICK
prof_n = poisson_2d(THIN, U_n)
w2_n = crossing(*prof_n)
wf_n = fringe_width(THIN, U_n, 1/np.sqrt(1+cap_ratio(THIN)))
assert abs(wf_n/w2_n-1) < 0.20
assert abs(1-w2_n/w2[THICK]) < 0.5*(1-w2[THIN]/w2[THICK])
gain_n = np.exp(action(*prof_n)-lnT2[THICK])


def uncharged_decay(t):
    ratio = t*EPS_OX/SHEET
    return t/brentq(lambda a: a*np.sin(a)-ratio*np.cos(a), 1e-6, np.pi/2)


for t in (THICK, THIN):  # finite-element eigenvalue of the oxide column
    n = 200
    h = t/n
    K = (2*np.eye(n)-np.eye(n, k=1)-np.eye(n, k=-1))/h
    M = (4*np.eye(n)+np.eye(n, k=1)+np.eye(n, k=-1))*h/6
    K[-1, -1], M[-1, -1] = 1/h, h/3+SHEET/EPS_OX
    k2 = eigh(K, M, eigvals_only=True, subset_by_index=[0, 0])[0]
    assert abs(1/np.sqrt(k2)/uncharged_decay(t)-1) < 1e-3

# Pinning by interface states, with the contact treated as a one-dimensional
# edge contact: linear charge balance against the formula
GAP, EPS_I, DIT = 0.3, 1.0, 5.0     # nm, relative, states/(eV nm^2)


def pinned_height(field, dit):
    c = dit/EPS0
    A = np.array([[1.0, GAP], [-c, EPS_I]])
    return np.linalg.solve(A, [0.6, EPS_S*field-c*PHI])[0]


fields = {t: start_slope(*prof[t]) for t in prof}
dF = fields[THIN]-fields[THICK]
shift = GAP*EPS_S*dF/(EPS_I+GAP*DIT/EPS0)
shift_free = GAP*EPS_S*dF/EPS_I
for dit, val in ((DIT, shift), (0.0, shift_free)):
    drop = pinned_height(fields[THICK], dit)-pinned_height(fields[THIN], dit)
    assert abs(drop/val-1) < 1e-6


# Image energy of an electron in a polarizable sheet ending on a metal wall
def image_energy(x):
    z = 2*x*(EPS_OX+1)/SHEET
    return (struve(0, z)-y0(z))/(8*EPS0*SHEET)


far = 100.0
assert abs(image_energy(far)*16*np.pi*EPS0*(EPS_OX+1)/2*far-1) < 0.01
lowering = {}
for t in prof:
    xs = np.linspace(0.01, w2[t], 4000)
    lowering[t] = PHI-np.max(CubicSpline(*prof[t])(xs)-image_energy(xs))
d_image = lowering[THIN]-lowering[THICK]

# Room temperature: Fermi statistics and thermally averaged WKB transmission
edge, mean_T = {}, {}
for t in prof:
    x, V = poisson_2d(t, U0, kT=KT)
    edge[t] = V[-1]
    en = np.linspace(edge[t]+1e-5, 0.7, 500)
    tr = np.exp([action(x, V, e) for e in en])
    mean_T[t] = trapezoid(tr/(4*KT*np.cosh(en/(2*KT))**2), en)
assert mean_T[THIN] > 1.5*mean_T[THICK]

# Direct tunnelling through the thin oxide, rough 3.1 eV barrier, mass 0.4
k_ox = KAPPA*np.sqrt(0.4/MASS)
leak = -2*k_ox*quad(lambda z: np.sqrt(3.1-U0*z/THIN), 0, THIN)[0]

print(f"Channel thickness {T_S:.2f} nm, in-plane permittivity {EPS_S:.1f}")
print(f"Oxide permittivity {EPS_OX:.1f}, effective mass {MASS:.2f} m0")
print(f"Spin-valley degeneracy {DEGEN}, density of states {DOS:.2f} /(eV nm2)")
print(f"Barrier height {PHI:.2f} eV, gate overdrive {U0:.2f} V")
print(f"Air coefficient a {AIR:.3f}, sheet polarizability P {SHEET:.2f} nm")
for t in (THICK, THIN):
    r = cap_ratio(t)
    lnT = fringe_log_trans(t, U0)
    print(f"--- Oxide thickness {t:.1f} nm")
    print(f"Scale length {scale_length(t):.2f} nm")
    print(f"Capacitance ratio r {r:.1f}, b {1/np.sqrt(1+r):.4f}")
    print(f"Carrier density, zero-T strong screening "
          f"{EPS_OX*EPS0*U0/t*1e14:.2e} /cm2")
    print(f"Slice width: strong screening "
          f"{scale_length(t)*np.arccosh(1+PHI/U0):.2f} nm, "
          f"finite r {width(t, U0, r):.2f} nm")
    print(f"Slice width without channel charge {width(t, U0, 0):.2f} nm")
    print(f"Width with fringing: strong screening {fringe_width(t, U0):.2f} nm, "
          f"finite r {wf[t]:.2f} nm")
    print(f"Width from 2D Poisson {w2[t]:.2f} nm")
    print(f"Slice WKB T {np.exp(slice_log_trans(t, U0)):.2e}, "
          f"Schroedinger T {wave[t]:.2e}")
    print(f"Fringing WKB ln T {lnT:.2f}, T {np.exp(lnT):.2e}")
    print(f"2D Poisson WKB ln T {lnT2[t]:.2f}, T {np.exp(lnT2[t]):.2e}")
    print(f"Contact field, 2D on a coarse grid {10*fields[t]:.2f} MV/cm")
    print(f"Decay length of uncharged channel, air neglected {uncharged_decay(t):.2f} nm")
    print(f"300 K: channel edge {1000*edge[t]:.1f} meV from Fermi level, "
          f"mean T {mean_T[t]:.2e}")
    print(f"Image lowering if added to the barrier {lowering[t]:.3f} eV")
    print(f"Oxide field far from the contact edge: channel {10*U0/t:.2f}, "
          f"under contact {10*(U0+PHI)/t:.2f} MV/cm")
print("--- Thinning, ratios thin/thick")
base = fringe_log_trans(THICK, U0)
print(f"Gain at fixed overdrive: fringing WKB "
      f"{np.exp(fringe_log_trans(THIN, U0)-base):.1f}, "
      f"2D WKB {np.exp(lnT2[THIN]-lnT2[THICK]):.1f}")
print(f"Slice gain: WKB "
      f"{np.exp(slice_log_trans(THIN, U0)-slice_log_trans(THICK, U0)):.1f}, "
      f"Schroedinger {wave[THIN]/wave[THICK]:.1f}")
print(f"Gain of mean transmission at 300 K {mean_T[THIN]/mean_T[THICK]:.1f}")
print(f"Fixed density: overdrive {U_n:.2f} V, width fringing {wf_n:.2f} nm, "
      f"2D {w2_n:.2f} nm")
print(f"Fixed density: 2D WKB gain {gain_n:.2f}")
print(f"2D/slice width ratio, thin oxide: monolayer {thin_ratio:.2f}, "
      f"{STIFF}x polarizability {stiff_ratio:.2f}")
print(f"Interface: gap {GAP:.1f} nm, permittivity {EPS_I:.1f}, "
      f"states {DIT*1e14:.1e} /(eV cm2)")
print(f"Height shift on thinning: pinned {shift:.3f} eV, "
      f"without states {shift_free:.3f} eV")
print(f"Extra image lowering on thinning {d_image:.3f} eV, gain with it "
      f"{np.exp(fringe_log_trans(THIN, U0, PHI-d_image)-base):.1f}")
print(f"Thin-oxide gate tunnelling, log10 T {leak/np.log(10):.1f} "
      f"(barrier 3.1 eV, mass 0.4 m0)")
print("verified")
```

Running it gives:

```
Channel thickness 0.65 nm, in-plane permittivity 15.0
Oxide permittivity 3.9, effective mass 0.50 m0
Spin-valley degeneracy 4, density of states 4.18 /(eV nm2)
Barrier height 0.30 eV, gate overdrive 1.00 V
Air coefficient a 1.591, sheet polarizability P 9.75 nm
--- Oxide thickness 10.0 nm
Scale length 5.00 nm
Capacitance ratio r 193.8, b 0.0716
Carrier density, zero-T strong screening 2.16e+12 /cm2
Slice width: strong screening 3.78 nm, finite r 3.44 nm
Slice width without channel charge 1.31 nm
Width with fringing: strong screening 4.97 nm, finite r 4.57 nm
Width from 2D Poisson 4.66 nm
Slice WKB T 6.01e-04, Schroedinger T 1.26e-03
Fringing WKB ln T -9.85, T 5.26e-05
2D Poisson WKB ln T -9.47, T 7.74e-05
Contact field, 2D on a coarse grid 1.50 MV/cm
Decay length of uncharged channel, air neglected 7.91 nm
300 K: channel edge 38.5 meV from Fermi level, mean T 1.04e-03
Image lowering if added to the barrier 0.230 eV
Oxide field far from the contact edge: channel 1.00, under contact 1.30 MV/cm
--- Oxide thickness 4.0 nm
Scale length 3.16 nm
Capacitance ratio r 77.5, b 0.1128
Carrier density, zero-T strong screening 5.39e+12 /cm2
Slice width: strong screening 2.39 nm, finite r 2.07 nm
Slice width without channel charge 0.83 nm
Width with fringing: strong screening 2.80 nm, finite r 2.45 nm
Width from 2D Poisson 2.48 nm
Slice WKB T 9.18e-03, Schroedinger T 2.08e-02
Fringing WKB ln T -5.55, T 3.87e-03
2D Poisson WKB ln T -5.26, T 5.19e-03
Contact field, 2D on a coarse grid 2.44 MV/cm
Decay length of uncharged channel, air neglected 3.97 nm
300 K: channel edge 11.1 meV from Fermi level, mean T 8.10e-03
Image lowering if added to the barrier 0.279 eV
Oxide field far from the contact edge: channel 2.50, under contact 3.25 MV/cm
--- Thinning, ratios thin/thick
Gain at fixed overdrive: fringing WKB 73.5, 2D WKB 67.1
Slice gain: WKB 15.3, Schroedinger 16.5
Gain of mean transmission at 300 K 7.8
Fixed density: overdrive 0.40 V, width fringing 4.10 nm, 2D 4.24 nm
Fixed density: 2D WKB gain 2.39
2D/slice width ratio, thin oxide: monolayer 1.20, 8x polarizability 1.05
Interface: gap 0.3 nm, permittivity 1.0, states 5.0e+14 /(eV cm2)
Height shift on thinning: pinned 0.015 eV, without states 0.420 eV
Extra image lowering on thinning 0.049 eV, gain with it 185.2
Thin-oxide gate tunnelling, log10 T -18.1 (barrier 3.1 eV, mass 0.4 m0)
verified
```
